# Why smooth kinetic kernels give aluminium phonons without the divergent slope of a Kohn anomaly: test program

```python
"""Phonons of a simple metal to second order in the pseudopotential.

Result under test: the kinetic functional enters only through its kernel Ks(q),
  phi(q) = 4 pi Z^2/q^2 - w(q)^2/K(q),   K = Ks + 4 pi/q^2 - pi/kF^2,
  M Omega D_ab(q) = sum_G k_a k_b phi(k) - sum_{G not 0} G_a G_b phi(G), k = q+G.
A Lindhard kernel gives a logarithmically divergent slope of omega^2 where
|q+G| = 2 kF; a smooth kernel (TF-lambda-W, rounded Lindhard) does not.
Z: valence, w: pseudopotential of one ion, Omega: cell volume, M: ion mass,
kF: Fermi wavenumber, n0: mean density. Hartree atomic units.
xi: wavevector in units of 2 pi/a.  D is stored in units of the squared ion
plasma frequency 4 pi Z^2/(M Omega).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize

pi = np.pi
Z, a, r_core, soft = 3, 7.65, 1.1, 0.2
mass_u = 26.98
mass = mass_u * sc.atomic_mass / sc.m_e
omega_cell = a**3 / 4
n0 = Z / omega_cell
kF = (3 * pi**2 * n0)**(1 / 3)
b = 2 * pi / a
cutoff = 16.0
rounding = 0.02
au_to_THz = 1e-12 / (2 * pi * sc.physical_constants['atomic unit of time'][0])
nu_plasma = np.sqrt(4 * pi * Z**2 / (mass * omega_cell)) * au_to_THz
models = ['Lindhard', 'rounded', 'TF+W/9', 'TF+W']
lam = {'TF+W/9': 1 / 9, 'TF+W': 1.0}


def lindhard_F(eta, d=0.0):
    log = 0.5 * np.log(((1 + eta)**2 + d**2) / ((1 - eta)**2 + d**2))
    return 0.5 + (1 - eta**2) / (4 * eta) * log


def kinetic_kernel(q, model):
    if model in lam:
        return pi**2 / kF + lam[model] * q**2 / (4 * n0)
    d = rounding if model == 'rounded' else 0.0
    return pi**2 / kF / lindhard_F(q / (2 * kF), d)


def full_kernel(q, model):
    return kinetic_kernel(q, model) + 4 * pi / q**2 - pi / kF**2


def pseudo(q):
    return -4 * pi * Z / q**2 * np.cos(q * r_core) * np.exp(-(soft * q)**2)


def phi(q, model):
    # Gaussian ion charges repel like point ions at lattice distances:
    # the neglected Ewald real-space part is of order exp(-(a^2)/2).
    ion = 4 * pi * Z**2 / q**2 * np.exp(-q**2 / 4)
    if model == 'ions only':
        return ion
    return ion - pseudo(q)**2 / full_kernel(q, model)


r = np.arange(-20, 21)
grid = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
same_parity = np.all(grid % 2 == grid[:, :1] % 2, axis=1)
G = grid[same_parity] * b
G = G[np.linalg.norm(G, axis=1) < cutoff]
G_nonzero = G[np.linalg.norm(G, axis=1) > 1e-9]


def tensor_sum(k, model):
    weight = phi(np.linalg.norm(k, axis=1), model)
    return (k * weight[:, None]).T @ k / (4 * pi * Z**2)


self_term = {m: tensor_sum(G_nonzero, m) for m in models + ['ions only']}


def dyn(xi, model):
    return tensor_sum(G + b * np.array(xi), model) - self_term[model]


# Test: second-order energy against the full nonlinear TF-lambda-W functional
def minimized_energy(lam_w, q, v):
    x = 2 * pi * np.arange(64) / 64
    m = np.arange(1, 4)
    cosines, sines = np.cos(np.outer(m, x)), np.sin(np.outer(m, x))
    c_tf = 0.3 * (3 * pi**2)**(2 / 3)
    c_x = 0.75 * (3 / pi)**(1 / 3)
    uniform = c_tf * n0**(5 / 3) - c_x * n0**(4 / 3)

    def energy(y):
        amp = n0 * v * y
        n = n0 + amp @ cosines
        dn = -(amp * m * q) @ sines
        local = (c_tf * n**(5 / 3) - c_x * n**(4 / 3)
                 + lam_w / 8 * dn**2 / n + 2 * v * cosines[0] * n)
        hartree = np.sum(pi * amp**2 / (m * q)**2)
        return (local.mean() - uniform + hartree) / v**2
    return minimize(energy, np.zeros(3), method='BFGS').fun


q_test = 1.6 * kF
energy_check = {}
for name in lam:
    direct = minimized_energy(lam[name], q_test, 0.002)
    formula = -1 / full_kernel(q_test, name)
    energy_check[name] = (direct, formula)
    assert abs(direct / formula - 1) < 2e-3, (name, direct, formula)

# Test: Lindhard function against a principal-value Fermi-sphere integral
for ratio in (0.4, 1.3, 1.9, 2.5):
    q = ratio * kF
    integral = quad(lambda x: kF**2 - x**2, -kF, kF,
                    weight='cauchy', wvar=-q / 2)[0]
    response = -integral / (2 * pi**2 * q)
    assert abs(-response * kinetic_kernel(q, 'Lindhard') - 1) < 1e-6

# Test: limits of the Lindhard kernel that fix lambda = 1/9 and lambda = 1
q = 0.05 * kF
curvature = (kinetic_kernel(q, 'Lindhard') - pi**2 / kF) * 4 * n0 / q**2
assert abs(curvature - 1 / 9) < 1e-3
q = 60 * kF
assert abs(kinetic_kernel(q, 'Lindhard') * 4 * n0 / q**2 - 1) < 2e-3

# Test: bare ions obey the plasma-frequency sum rule
assert abs(np.trace(dyn((0.3, 0.17, 0.05), 'ions only')) - 1) < 1e-7

# Test: dynamical matrix against frozen phonons in an eight-ion supercell
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
ions = a * np.vstack([basis, basis + [1, 0, 0]])
rx = np.arange(-40, 41) / 2
ks = b * np.array(np.meshgrid(rx, r, r, indexing='ij')).reshape(3, -1).T
norms = np.linalg.norm(ks, axis=1)
ks = ks[(norms > 1e-9) & (norms < cutoff)]
frozen_error = 0.0
for name in ('Lindhard', 'TF+W/9'):
    weights = phi(np.linalg.norm(ks, axis=1), name)

    def structure_energy(positions):
        S = np.exp(-1j * ks @ positions.T).sum(axis=1)
        return weights @ np.abs(S)**2 / (2 * 8 * omega_cell)
    e_zero = structure_energy(ions)
    for xi in (0.5, 1.0):
        pattern = np.cos(b * xi * ions[:, 0])
        for axis in (0, 1):
            u = 0.01
            shift = np.zeros_like(ions)
            shift[:, axis] = u * pattern
            second = (structure_energy(ions + shift)
                      + structure_energy(ions - shift) - 2 * e_zero) / u**2
            frozen = second / np.sum(pattern**2) * omega_cell / (4 * pi * Z**2)
            error = abs(frozen - dyn((xi, 0, 0), name)[axis, axis])
            frozen_error = max(frozen_error, error)
assert frozen_error < 2e-5, frozen_error

# Test: slope of omega^2 where the four vectors (xi+1, +-1, +-1) reach 2 kF
xi0 = np.sqrt((2 * kF / b)**2 - 2) - 1
assert 0 < xi0 < 1
k_hit = b * np.array([xi0 + 1, 1, 1])
w_2kF = pseudo(2 * kF)
K_2kF = full_kernel(2 * kF * (1 + 1e-12), 'Lindhard')
strength = (w_2kF / K_2kF)**2
dk_dxi = b * k_hit[0] / (2 * kF)
steps = [1e-2, 1e-3, 1e-4, 1e-5]
slopes, growth = {}, {}
for axis in (0, 1):
    growth[axis] = (4 * k_hit[axis]**2 * pi**2 / kF**2 * strength * dk_dxi
                    * np.log(10) / (4 * pi * Z**2))
    for name in models:
        s = [(dyn((xi0 + h, 0, 0), name) - dyn((xi0 - h, 0, 0), name))
             [axis, axis] / (2 * h) for h in steps]
        slopes[name, axis] = np.array(s)
        last = s[3] - s[2]
        if name == 'Lindhard':
            assert abs((s[2] - s[1]) / growth[axis] - 1) < 1e-2
            assert abs(last / growth[axis] - 1) < 1e-2
        else:
            assert abs(last) < 1e-3 * growth[axis], (name, last)

# Test: long-range pair potential, Friedel tail against exponential decay
N = 400000
q_grid = (np.arange(N) + 0.5) * cutoff / N
q_phi = {m: q_grid * phi(q_grid, m) for m in models}


def pair_potential(R, name):
    return (q_phi[name] @ np.sin(q_grid * R)) * cutoff / N / (2 * pi**2 * R)


def friedel_tail(R):
    return pi * strength / kF * np.cos(2 * kF * R) / R**3


R_near, R_far = 10 * pi / kF, 30 * pi / kF
assert abs(pair_potential(R_far, 'Lindhard') / friedel_tail(R_far) - 1) < 0.05
for name in lam:
    assert (abs(pair_potential(R_near, name))
            < 1e-4 * abs(pair_potential(R_near, 'Lindhard')))


def frequencies(xi, name):
    D = dyn(xi, name)
    n = np.array(xi) / np.linalg.norm(xi)
    long = n @ D @ n
    trans = (np.trace(D) - long) / 2
    return [np.sign(t) * np.sqrt(abs(t)) * nu_plasma for t in (long, trans)]


print(f"valence {Z}, lattice constant {a} bohr, mass {mass_u} u")
print(f"core radius {r_core} bohr, edge softening {soft} bohr")
print(f"log rounding of 'rounded' kernel {rounding} (in q/2kF)")
print(f"cell volume {omega_cell:.2f} bohr^3, n0 {n0:.5f} bohr^-3")
print(f"kF {kF:.4f}, 2kF {2*kF:.4f} bohr^-1; 2kF/(2pi/a) {2*kF/b:.4f}")
print(f"ion plasma frequency {nu_plasma:.2f} THz")
print(f"w(2kF) {w_2kF:.3f}, K(2kF) Lindhard {K_2kF:.3f} Ha bohr^3")
print("kinetic kernel Ks in Ha bohr^3 at q = kF, 2kF, 3kF:")
for name in models:
    vals = [kinetic_kernel(t * kF * (1 + 1e-12), name) for t in (1, 2, 3)]
    print(f"  {name:9s}" + "".join(f"{t:9.2f}" for t in vals))
print("energy/(V v^2) at q = 1.6 kF, minimized and -1/K (1/(Ha bohr^3)):")
for name, (direct, formula) in energy_check.items():
    print(f"  {name:9s}{direct:11.6f}{formula:11.6f}")
print(f"largest frozen-phonon error {frozen_error:.1e} plasma freq^2")
print("frequencies in THz, negative = imaginary: longitudinal, transverse")
for label, xi in (('xi=0.25', (.25, 0, 0)), ('xi=0.50', (.5, 0, 0)),
                  ('xi=0.75', (.75, 0, 0)), ('X', (1, 0, 0)),
                  ('L', (.5, .5, .5))):
    for name in models:
        f_long, f_trans = frequencies(xi, name)
        print(f"  {label:8s}{name:9s}{f_long:8.3f}{f_trans:8.3f}")
print(f"anomaly on Gamma-X at xi0 = {xi0:.4f}")
print("slope d(nu^2)/d(xi) in THz^2, half-steps 1e-2 1e-3 1e-4 1e-5:")
for axis, label in ((0, 'long.'), (1, 'trans.')):
    for name in models:
        vals = slopes[name, axis] * nu_plasma**2
        print(f"  {label:7s}{name:9s}" + "".join(f"{t:9.2f}" for t in vals))
print("predicted Lindhard growth per decade, long., trans.: "
      f"{growth[0]*nu_plasma**2:.2f}, {growth[1]*nu_plasma**2:.2f} THz^2")
print(f"pair potential in Ha at R = {R_near:.2f} bohr:")
for name in ('Lindhard', 'TF+W/9', 'TF+W'):
    value = pair_potential(R_near, name)
    text = f"{value:.3e}" if abs(value) > 1e-12 else "below 1e-12 in size"
    print(f"  {name:9s} {text}")
print(f"  Friedel tail formula {friedel_tail(R_near):.3e}")
print(f"at R = {R_far:.2f} bohr: Lindhard "
      f"{pair_potential(R_far, 'Lindhard'):.3e}, tail {friedel_tail(R_far):.3e}")
print("tests ok")
```

Running it gives:

```
valence 3, lattice constant 7.65 bohr, mass 26.98 u
core radius 1.1 bohr, edge softening 0.2 bohr
log rounding of 'rounded' kernel 0.02 (in q/2kF)
cell volume 111.92 bohr^3, n0 0.02680 bohr^-3
kF 0.9258, 2kF 1.8517 bohr^-1; 2kF/(2pi/a) 2.2545
ion plasma frequency 29.82 THz
w(2kF) 4.308, K(2kF) Lindhard 21.320 Ha bohr^3
kinetic kernel Ks in Ha bohr^3 at q = kF, 2kF, 3kF:
  Lindhard     11.69    21.32    64.72
  rounded      11.69    21.32    64.66
  TF+W/9       11.55    14.21    18.66
  TF+W         18.66    42.64    82.62
energy/(V v^2) at q = 1.6 kF, minimized and -1/K (1/(Ha bohr^3)):
  TF+W/9     -0.066685  -0.066685
  TF+W       -0.030130  -0.030130
largest frozen-phonon error 4.3e-06 plasma freq^2
frequencies in THz, negative = imaginary: longitudinal, transverse
  xi=0.25 Lindhard    3.796   2.129
  xi=0.25 rounded     3.807   2.130
  xi=0.25 TF+W/9      3.987   2.445
  xi=0.25 TF+W        4.712   3.516
  xi=0.50 Lindhard    6.833   3.933
  xi=0.50 rounded     6.830   3.935
  xi=0.50 TF+W/9      7.321   4.521
  xi=0.50 TF+W        9.275   6.490
  xi=0.75 Lindhard    8.657   5.235
  xi=0.75 rounded     8.666   5.239
  xi=0.75 TF+W/9      9.504   5.912
  xi=0.75 TF+W       12.849   8.469
  X       Lindhard    9.480   5.650
  X       rounded     9.482   5.696
  X       TF+W/9     10.260   6.401
  X       TF+W       14.231   9.162
  L       Lindhard    9.698   4.145
  L       rounded     9.706   4.159
  L       TF+W/9     10.578   3.924
  L       TF+W       14.221   5.468
anomaly on Gamma-X at xi0 = 0.7558
slope d(nu^2)/d(xi) in THz^2, half-steps 1e-2 1e-3 1e-4 1e-5:
  long.  Lindhard    152.99   198.28   243.57   288.86
  long.  rounded     117.99   118.28   118.28   118.28
  long.  TF+W/9      111.71   111.73   111.73   111.73
  long.  TF+W        269.17   269.23   269.23   269.23
  trans. Lindhard     58.15    72.86    87.55   102.24
  trans. rounded      46.55    46.65    46.65    46.65
  trans. TF+W/9       44.80    44.80    44.80    44.80
  trans. TF+W         91.02    91.03    91.03    91.03
predicted Lindhard growth per decade, long., trans.: 45.29, 14.69 THz^2
pair potential in Ha at R = 33.93 bohr:
  Lindhard  3.608e-06
  TF+W/9    below 1e-12 in size
  TF+W      below 1e-12 in size
  Friedel tail formula 3.545e-06
at R = 101.80 bohr: Lindhard 1.316e-07, tail 1.313e-07
tests ok
```
